# A perfect mirror from a subwavelength square array

An infinite square lattice of fixed two-level atoms with purely radiative damping, spaced more closely than their resonant wavelength, completely reflects at one frequency a weak, normally incident plane wave polarized along their dipoles. We derive this twice: by adding up the fields of classical dipoles, and by solving the Schrödinger equation for one photon. Stop at each **Predict** and answer it before reading on.

## The model and the result

Identical atoms are fixed in vacuum at all sites $\mathbf R_n=a(n_x,n_y,0)$ of an infinite square lattice. Each has a ground state and one excited state, connected by a real transition dipole $d$ along $x$. The transition frequency $\omega_0=2\pi c/\lambda$ includes the radiative shift of an isolated atom. Spontaneous emission is the sole damping, and the excited population of an isolated atom decays at the Weisskopf–Wigner rate

$$\Gamma=\frac{d^2k^3}{3\pi\varepsilon_0\hbar},\qquad k=\frac{2\pi}{\lambda}. \tag{1}$$

We use SI units. A real field is its amplitude times $e^{-i\omega t}$ plus the complex conjugate, and the detuning is $\delta=\omega-\omega_0$. The line is taken to be narrow: detunings, widths and shifts are small compared with both $\omega_0$ and $|2\pi c/a-\omega_0|$. We therefore set $\omega/c=k$ outside resonance denominators.

An $x$-polarized wave $E_0e^{ikz}$ arrives at normal incidence from $z<0$. Far from the plane, the reflected wave is $rE_0e^{-ikz}$ and the transmitted wave is $tE_0e^{ikz}$. The result to be derived is that, for $a<\lambda$,

$$r=-\frac{i\Gamma_c/2}{\delta-\Delta_c+i\Gamma_c/2},\qquad t=1+r,\qquad \Gamma_c=\frac{3}{4\pi}\left(\frac{\lambda}{a}\right)^2\Gamma. \tag{2}$$

Here $\Gamma_c$ is the full cooperative width, including each atom's own decay, and $\Delta_c$ is a real cooperative shift. At $\delta=\Delta_c$, equation (2) gives $r=-1$ and $t=0$.

## Route 1: adding the fields of the dipoles

### One atom and its field

Write the dipole amplitude of atom $n$ as $d\beta_n$. For a weak drive, $|\beta_n|^2\ll1$, the steady-state optical Bloch equations reduce to

$$\left(\delta+\frac{i\Gamma}{2}\right)\beta_n=-\frac{d}{\hbar}E_n, \tag{3}$$

where $E_n$ is the $x$ component of the incident field plus the fields of all other atoms. By Maxwell's equations and (1), a dipole $d\beta$ at the origin produces at $\mathbf s=(x,y,z)$ the $x$ component $(\hbar\Gamma/d)\,\beta\,g(\mathbf s)$, with

$$g(\mathbf s)=\frac{3}{4k}\left(1+\frac{\partial_x^2}{k^2}\right)\frac{e^{iks}}{s}. \tag{4}$$

Carrying out the derivatives gives

$$g=\frac{3e^{iks}}{4ks}\left[1-\frac{x^2}{s^2}+\left(1-\frac{3x^2}{s^2}\right)\left(\frac{i}{ks}-\frac{1}{k^2s^2}\right)\right].$$

**Predict.** The real part of $g$ diverges as $s\to0$. Does the imaginary part diverge too?

It stays finite. Insert $\sin(ks)/s=k(1-k^2s^2/6+\dots)$ into (4):

$$\operatorname{Im}g(0)=\frac34\left(1-\frac13\right)=\frac12. \tag{5}$$

The damping term $i\Gamma/2$ in (3) thus equals $i\Gamma\operatorname{Im}g(0)$, the action of the atom's own radiated field.

### One amplitude for the whole lattice

**Predict.** Equation (3) couples infinitely many amplitudes. How many different ones are needed at normal incidence?

One suffices. A lattice translation changes neither the equations nor the drive, so we seek the steady state with $\beta_n=\beta$. Define

$$S=\sum_{n\ne0}g(\mathbf R_n),$$

where the long-range sum is given meaning by adding a small positive imaginary part to $k$ and letting it vanish at the end. The field at each atom is $E_0+(\hbar\Gamma/d)S\beta$, and (3) gives

$$\beta=-\frac{dE_0/\hbar}{\delta-\Delta_c+i\Gamma_c/2}, \tag{6}$$

$$\Delta_c=-\Gamma\operatorname{Re}S,\qquad \Gamma_c=\Gamma\,(1+2\operatorname{Im}S). \tag{7}$$

### From sites to diffraction orders

The Weyl expansion writes a spherical wave as a superposition of plane waves. With $\boldsymbol\rho=(x,y)$,

$$\frac{e^{iks}}{s}=\frac{i}{2\pi}\int d^2q\,\frac{e^{i\mathbf q\cdot\boldsymbol\rho+ik_q|z|}}{k_q},\qquad k_q=\sqrt{k^2-q^2},$$

where the root is positive for $q<k$ and positive imaginary for $q>k$. The derivative in (4) becomes the factor $1-q_x^2/k^2$. With $\delta_D$ denoting the Dirac delta function, Poisson's summation formula reads

$$\sum_n e^{-i\mathbf q\cdot\mathbf R_n}=\frac{(2\pi)^2}{a^2}\sum_{\mathbf Q}\delta_D(\mathbf q-\mathbf Q),$$

where $\mathbf Q=(2\pi/a)(m_x,m_y)$, with integers $m_x,m_y$, runs over the reciprocal lattice. Combining the two, for $z\ne0$,

$$\sum_n g(\mathbf s-\mathbf R_n)=\frac{3\pi i}{2ka^2}\sum_{\mathbf Q}\left(1-\frac{Q_x^2}{k^2}\right)\frac{e^{i\mathbf Q\cdot\boldsymbol\rho+ik_Q|z|}}{k_Q}. \tag{8}$$

**Predict.** Which terms of (8) reach large $|z|$ when $a<\lambda$?

Only the zeroth order does. Every nonzero $\mathbf Q$ has $Q\ge2\pi/a>k$, so $k_Q=i\kappa_Q$ with $\kappa_Q=\sqrt{Q^2-k^2}>0$, and its term decays as $e^{-\kappa_Q|z|}$. The term $\mathbf Q=0$ is

$$\frac{i\eta}{2}\,e^{ik|z|},\qquad \eta=\frac{3\pi}{k^2a^2}=\frac{3}{4\pi}\left(\frac\lambda a\right)^2. \tag{9}$$

### The width and the shift

**Predict.** Put $\boldsymbol\rho=0$ in (8). Do the decaying orders contribute to the width or to the shift?

They contribute to the shift: the $i$ in $k_Q=i\kappa_Q$ cancels the $i$ in the prefactor, so these terms are real. The imaginary part of (8) on the axis is therefore $(\eta/2)\cos kz$. Now let $z\to0$. On the left, the atom at the origin contributes $1/2$ by (5), and the others contribute $\operatorname{Im}S$. Hence $1/2+\operatorname{Im}S=\eta/2$, and (7) gives

$$\Gamma_c=\eta\,\Gamma. \tag{10}$$

For the real part, subtract the field of the atom at the origin before taking the limit:

$$\operatorname{Re}S=\lim_{z\to0^+}\left[\frac{3\pi}{2ka^2}\sum_{\mathbf Q\ne0}\left(1-\frac{Q_x^2}{k^2}\right)\frac{e^{-\kappa_Qz}}{\kappa_Q}-\frac\eta2\sin kz-\operatorname{Re}g(z\hat{\mathbf z})\right]. \tag{11}$$

The sum converges exponentially at each $z>0$. The bracket is the real part of the summed $g$ of all other atoms, whose distances depend on $z$ through $z^2$, so it can be extrapolated to zero in that variable.

### The outgoing waves

**Predict.** How does the wave radiated backward compare with the wave radiated forward?

Their amplitudes are equal, because (9) depends on $|z|$. The zeroth order is polarized along $x$, since the $y$ and $z$ components of each plane wave carry a factor $Q_x$. Far from the plane the scattered field is

$$E_{\rm sc}=\frac{\hbar\Gamma}{d}\,\beta\,\frac{i\eta}{2}\,e^{ik|z|}=-\frac{i\Gamma_c/2}{\delta-\Delta_c+i\Gamma_c/2}\,E_0\,e^{ik|z|},$$

by (6) and (10). For $z<0$ this is the reflected wave. For $z>0$ it adds to the incident wave, giving $t=1+r$. This establishes (2).

## Route 2: one photon and one collective state

### Which atomic state does the photon excite?

Start afresh with a quantized field in a periodic box of length $L$ along $z$ and cross-section $Na^2$, containing $N$ atoms. Both $L$ and $N$ tend to infinity. A mode has wave vector $\mathbf K$, frequency $\omega_K=cK$ and a real transverse polarization vector $\mathbf e$. In the electric-dipole coupling, with a suitable choice of mode phases,

$$H_{\rm int}=\sum_{n,\mathbf K,\mathbf e}d\,e_x\sqrt{\frac{\hbar\omega_K}{2\varepsilon_0Na^2L}}\;(\sigma_n+\sigma_n^\dagger)\left(\hat a_{\mathbf K\mathbf e}\,e^{i\mathbf K\cdot\mathbf R_n}+\text{h.c.}\right). \tag{12}$$

Here $\sigma_n^\dagger$ excites atom $n$ and $\hat a_{\mathbf K\mathbf e}$ annihilates a photon. Let $|n\rangle$ be the state with atom $n$ excited and all others in the ground state.

**Predict.** Which superposition of the $|n\rangle$ is created by absorbing a normally incident photon, and into which modes can it emit?

The photon has the same phase at all sites, so it creates

$$|B\rangle=\frac{1}{\sqrt N}\sum_n|n\rangle.$$

The matrix element between $|B\rangle$ and a one-photon state contains $N^{-1/2}\sum_ne^{i\mathbf K\cdot\mathbf R_n}$. This geometric sum equals $\sqrt N$ when the in-plane part of $\mathbf K$ is a reciprocal lattice vector $\mathbf Q$, and vanishes for the other modes of the box. Each of the allowed modes is in turn absorbed back into $|B\rangle$. Writing the matrix element as $\hbar v$, we have

$$v^2=\frac{d^2e_x^2\,\omega_K}{2\varepsilon_0\hbar a^2L}, \tag{13}$$

in which $N$ has cancelled.

### The decay rate

**Predict.** Which of the allowed modes conserve energy when $a<\lambda$?

A mode with $\mathbf Q\ne0$ has $\omega_K\ge2\pi c/a>\omega_0$ and cannot receive the energy. The modes with $\mathbf Q=0$ travel along $\pm z$, and those polarized along $y$ have $e_x=0$. Two channels remain: $x$-polarized light moving to the right and to the left.

Each channel has $L/(2\pi c)$ modes per unit angular frequency. Fermi's golden rule gives the total rate

$$\Gamma_B=\sum_\pm 2\pi v^2\,\frac{L}{2\pi c}=\frac{d^2k}{\varepsilon_0\hbar a^2}=\frac{3\pi}{k^2a^2}\,\Gamma, \tag{14}$$

where the last step uses (1). This is the width $\Gamma_c$ stated in (2), obtained here by counting modes.

### The energy of the collective state

**Predict.** Do the modes that cannot conserve energy have any effect?

They shift the energy of $|B\rangle$ in second order. Virtual photons that return to the same atom give the shift already included in $\omega_0$. The others transfer the excitation between two atoms separated by $\mathbf R$, in two time orders. If the excited atom acts first, the intermediate state holds one photon and lies $\hbar(\omega_K-\omega_0)$ above the initial state. If the unexcited atom acts first, it holds one photon and two excited atoms, and lies $\hbar(\omega_K+\omega_0)$ above. With $\mathcal P$ denoting the principal value, the transfer amplitude divided by $\hbar$ is

$$J(\mathbf R)=-\frac{d^2}{2\varepsilon_0\hbar}\,\mathcal P\!\int\frac{d^3K}{(2\pi)^3}\left(1-\frac{K_x^2}{K^2}\right)e^{i\mathbf K\cdot\mathbf R}\left[\frac{\omega_K}{\omega_K-\omega_0}+\frac{\omega_K}{\omega_K+\omega_0}\right].$$

The factor $1-K_x^2/K^2$ is the sum of $e_x^2$ over both polarizations. The square bracket equals $\frac{2}{1-k^2/K^2}$. The angular integral gives $4\pi(1+\partial_x^2/K^2)\sin(KR)/(KR)$, with $\partial_x$ acting on $\mathbf R$, so

$$J=-\frac{d^2}{2\pi^2\varepsilon_0\hbar}\,\mathcal P\!\int_0^\infty\frac{K\,dK}{K^2-k^2}\,(K^2+\partial_x^2)\frac{\sin KR}{R}.$$

Split $K^2=k^2+(K^2-k^2)$ in the factor $K^2+\partial_x^2$. The second piece gives a delta function at $\mathbf R=0$, which vanishes between distinct sites. For the rest use

$$\mathcal P\!\int_0^\infty\frac{K\sin KR}{K^2-k^2}\,dK=\frac\pi2\cos kR.$$

The result is

$$J(\mathbf R)=-\frac{d^2}{4\pi\varepsilon_0\hbar}\,(k^2+\partial_x^2)\frac{\cos kR}{R}. \tag{15}$$

All sites have equal amplitude in $|B\rangle$, so its frequency is $\omega_0+\Delta_B$ with $\Delta_B=\sum_{n\ne0}J(\mathbf R_n)$, summed with a convergence factor that is removed at the end. Comparing (15) with (1) and (4) shows that $J=-\Gamma\operatorname{Re}g$. Thus $\Delta_B=\Delta_c$: the two routes give the same shift.

### Scattering in one dimension

One level is now coupled to two channels. Let $b$ be the amplitude of $|B\rangle$, and let $\psi_+(z)$ and $\psi_-(z)$ be the amplitudes of a photon moving right and left. For a narrow line we freeze the coupling at its resonant value,

$$V^2=v^2L=\frac{c\,\Gamma_c}{2},$$

and extend each channel symmetrically in frequency about resonance. A constant coupling over a symmetric band has zero principal-value shift, so $\Delta_c$ is not counted twice. In position space it is a contact interaction, and the stationary Schrödinger equation becomes

$$\omega\psi_\pm=\mp ic\,\partial_z\psi_\pm+V\delta_D(z)\,b, \tag{16}$$

$$(\delta-\Delta_c)\,b=V\,[\psi_+(0)+\psi_-(0)]. \tag{17}$$

For a photon incident from the left, $\psi_+$ is $e^{ikz}$ before the plane and $te^{ikz}$ behind it. The amplitude $\psi_-$ is $re^{-ikz}$ before the plane and zero behind it.

**Predict.** Integrate (16) across $z=0$. What relation between $r$ and $t$ follows before $b$ is known?

The two jump conditions are $-ic(t-1)+Vb=0$ and $-icr+Vb=0$. Therefore

$$r=t-1=-\frac{iVb}{c}. \tag{18}$$

Equation (17) needs the amplitudes at their jumps. Replace $\delta_D$ by a narrow profile $f(z)$ of unit area. Each jump then follows the running integral $F(z)$ of that profile, and $\int fF\,dz=1/2$. The value to use is thus the mean of the two sides, so

$$\psi_+(0)+\psi_-(0)=\frac{1+t}{2}+\frac r2=1+r.$$

Substituting this and (18) into (17) gives

$$b=\frac{V}{\delta-\Delta_c+iV^2/c}.$$

With $V^2/c=\Gamma_c/2$, equation (18) reproduces (2).

## What the result implies

**Predict.** Is the reflection total at the resonance of an isolated atom?

That requires $\Delta_c=0$. From (2), the reflectance and transmittance are

$$|r|^2=\frac{\Gamma_c^2/4}{(\delta-\Delta_c)^2+\Gamma_c^2/4},\qquad |t|^2=\frac{(\delta-\Delta_c)^2}{(\delta-\Delta_c)^2+\Gamma_c^2/4}.$$

They add to one at every detuning. The reflectance is a Lorentzian of full width $\Gamma_c$ at half maximum, and it reaches one at $\delta=\Delta_c$. There the forward wave of the atoms cancels the incident wave.

Take a model of a strontium array with the given wavelength $\lambda$ = 689 nm and lattice constant $a$ = 407 nm, assuming the two-level structure described above. Equations (7), (10) and (11) give:

| Quantity | Value in the model |
|---|---|
| Spacing $a/\lambda$ | 0.591 |
| Width $\Gamma_c/\Gamma$ | 0.684 |
| Shift $\Delta_c/\Gamma$ | 0.289 |
| Reflectance at $\delta=0$ | 0.58 |
| Reflectance at $\delta=\Delta_c$ | 1 |
| Longest decay length $1/\kappa_Q$ of the near field | 80.3 nm |

This mirror works above the atomic resonance frequency, and its line is narrower than that of one atom. By (10), such narrowing occurs for $\sqrt{3/(4\pi)}<a/\lambda<1$.

## What each route assumes

Both routes take an infinite, fully occupied lattice of fixed two-level atoms in vacuum, electric-dipole coupling, normal incidence, a narrow line, purely radiative damping and $a<\lambda$. Their further premises differ.

| | Dipole route | Photon route |
|---|---|---|
| Light | Classical monochromatic wave | One photon in a stationary scattering state |
| Linearity | Weak drive, $\lvert\beta\rvert^2\ll1$ | A single incident excitation |
| Damping | Single-atom rate put into (3) | Golden rule applied to (12) |
| Interaction | Maxwell dipole field (4) | Second-order photon exchange in both time orders |
| Infinite lattice | Sum regulated by a complex $k$ | Periodic box taken to infinite size |
| Outgoing waves | Zeroth order of (8) | Two channels with constant coupling |

In both routes, total reflection follows because the rate in the numerator of $r$, which describes emission into the zeroth order, equals the total width in the denominator.

**Predict.** What becomes of the peak reflectance if each atom has an additional loss rate $\Gamma'$ that feeds no radiation into these channels?

The damping in (3) becomes $i(\Gamma+\Gamma')/2$, while (8) is unchanged. The denominator of $r$ acquires the width $\Gamma_c+\Gamma'$, and the peak reflectance is $[\Gamma_c/(\Gamma_c+\Gamma')]^2$. For an assumed $\Gamma'/\Gamma$ = 0.1, the model array reflects a fraction 0.761 at the peak.

**Predict.** Remove that loss, but widen the lattice to $\lambda<a<\sqrt{2}\,\lambda$. Which step changes?

Four more orders in (8) now have real $k_Q=k\sqrt{1-\xi^2}$, where $\xi=\lambda/a$. The two along $x$ carry the factor $1-\xi^2$, and the two along $y$ carry the factor 1. They add to the imaginary part of the lattice sum, so the total width becomes

$$\Gamma_{\rm tot}=\eta\Gamma\left[1+\frac{4-2\xi^2}{\sqrt{1-\xi^2}}\right].$$

The numerator of $r$ still contains $\eta\Gamma$, so the peak zeroth-order reflectance is $(\eta\Gamma/\Gamma_{\rm tot})^2<1$. At $a/\lambda$ = 1.2 it is 0.0305.